The Dirac-Fock orbital Hessian and optimisation to its saddle point

**An energy with no floor**

An electron bound in a molecule of light atoms has an energy slightly below that of a free electron at rest. The Dirac equation also has solutions about 2mc² lower. If a mean-field calculation treats these negative-energy levels as empty, mixing a little of them into an occupied orbital lowers the energy. Minimising in every direction therefore leads away from the electronic state. The state sought is a saddle point, and a second-order optimiser must know which directions should curve up and which down.

One electron shows the scale. Rotate its orbital i by an angle θ towards a negative-energy orbital p:

E(θ) = ε_i cos²θ + ε_p sin²θ = ε_i − (ε_i − ε_p) θ² + …

The second derivative is −2(ε_i − ε_p), close to −4c² in atomic units. With several electrons, their interaction also contributes.

**Conventions**

Atomic units are used, so m = 1, and the rest energy is subtracted. The nuclei are fixed points, the electrons interact through 1/r₁₂, and the Breit interaction and vacuum polarisation are omitted. The small-component basis functions are σ·p acting on the large-component ones.

The state is one determinant Φ of N orthonormal four-component spinors. Indices i, j denote occupied spinors; r, s any virtual ones; a an electronic virtual; p a negative-energy one, called positronic for short; t, u, v, w any spinor. Integrals are

(tu|vw) = ∬ φ_t†(1)φ_u(1) φ_v†(2)φ_w(2)/r₁₂.

A rotation is e^K, with K_ri = κ_ri, K_ir = −κ_ri* and all other elements zero. Rotations within the occupied or within the virtual space leave the determinant unchanged up to a phase, so they are omitted.

**First derivation: the density matrix**

Let D be the projector on the occupied spinors. The energy, apart from the nuclear repulsion, is

E = Tr hD + ½ Tr D G[D],
G[D]_tu = Σ_vw [(tu|vw) − (tw|vu)] D_wv.

The map G is linear, and Tr X G[Y] = Tr Y G[X]. The Fock matrix is F = h + G[D]. Expanding e^K D e^(−K) gives D + D₁ + D₂ + …, where

D₁ = KD − DK,
D₂ = ½(K²D − 2KDK + DK²).

In occupied and virtual blocks, D is the unit matrix in the first block and zero elsewhere. The elements of D₁ are therefore (D₁)_ri = κ_ri and (D₁)_ir = κ_ri*. The square K² has blocks −κ†κ and −κκ†, while KDK has only the virtual block −κκ†. Hence D₂ has the occupied block −κ†κ and the virtual block +κκ†: charge leaves the first space and enters the second.

Inserting the expansion, and using the symmetry of G to combine the cross terms, gives

E₁ = Tr F D₁ = 2 Re Σ F_ri* κ_ri,
E₂ = Tr F D₂ + ½ Tr D₁G[D₁].

The first part of E₂ is

Tr F D₂ = Σ κ_ri* [δ_ij F_rs − δ_rs F_ji] κ_sj.

In the second part, each D₁ supplies either κ or κ*. The direct integrals give

½ Σ [(ri|κ_ri* + (ir|κ_ri] [|js)κ_sj + |sj)κ_sj*]
= Σ κ_ri*(ri|js)κ_sj + Re Σ κ_ri*(ri|sj)κ_sj*.

The two mixed products are equal, which removes the factor ½; the other two are complex conjugates, which gives the real part. Exchange follows by interchanging the second and fourth indices of each integral, with a minus sign. Therefore

E₂ = κ†Aκ + Re κ†Bκ*, (1)
A_ri,sj = δ_ij F_rs − δ_rs F_ji + (ri|js) − (rs|ji),
B_ri,sj = (ri|sj) − (rj|si).

**Second derivation: excited determinants**

The same rotation acts on the determinant as exp(T − T†), with T = Σ κ_ri a_r†a_i. Since T†Φ = 0 and T†TΦ = ‖κ‖²Φ, where ‖κ‖² = Σ|κ_ri|²,

Φ(κ) = (1 − ½‖κ‖²)Φ + TΦ + ½T²Φ + O(κ³).

Taking the expectation value and collecting second-order terms gives

E₂ = ⟨TΦ|H − E₀|TΦ⟩ + Re⟨T²Φ|H|Φ⟩. (2)

The term −E₀ comes from normalisation. The first part couples single excitations; the second couples Φ to double excitations.

To evaluate them, reorder H so that operators annihilating Φ stand on the right, with a sign for each exchange. Braces denote this order. The only non-zero contractions of a_t†a_u are those with t = u occupied. Two contractions in the interaction complete E₀. One contraction gives G[D]: each direct or exchange term occurs twice and cancels the prefactor ½. Thus

H = E₀ + Σ F_tu {a_t†a_u} + ½ Σ (tu|vw) {a_t†a_v†a_w a_u}.

Let this act on a_s†a_jΦ and project on a_r†a_iΦ. The virtual part of F gives δ_ij F_rs. For the occupied part, {a_j†a_i} = −a_i a_j†, and

−a_i a_j†a_s†a_jΦ = a_i a_s†a_j†a_jΦ = a_i a_s†Φ = −a_s†a_iΦ,

which gives −δ_rs F_ji.

The interaction must remove s and refill j, while creating r and emptying i. For t = r, u = s, v = j, w = i, the ordered product is −a_r†a_i a_j†a_s. Acting on a_s†a_jΦ, it gives −a_r†a_iΦ, hence −(rs|ji). Exchanging the two annihilators reverses the sign and gives +(ri|js). Relabelling the two electrons doubles both terms and cancels the ½. The sum is A.

For double excitations,

a_r†a_i a_s†a_jΦ = a_r†a_s†a_j a_iΦ.

The interaction reaches this state with +(ri|sj) and, after exchanging the annihilators, −(rj|si). This is B, so (2) is again (1).

**What the two derivations assume**

The first needs an energy that is a quadratic function of an idempotent density matrix. It never uses an excited state. If the interaction energy were another smooth functional of D, its first derivative would replace G[D] in the Fock matrix, and its second derivative would replace G in the D₁D₁ term.

The second needs a many-electron Hamiltonian and a determinant. It shows that A contains the energies of singly excited determinants relative to the reference, and the couplings among them, while B couples the reference to double excitations. Some of these determinants contain positronic spinors. They are formal elements of the empty-sea model, not physical states above a filled sea.

Neither derivation assumes F_ri = 0. Away from a stationary point, however, the Hessian depends on the coordinates: replacing κ by κ plus a quadratic function of κ adds a term proportional to the gradient. The count of upward and downward directions classifies a state only when the gradient vanishes.

**The signs and their conditions**

Write κ = y + iz and x = (y, z). Then E₂ = ½xᵀHx, with

H_yy = 2 Re(A + B), H_zz = 2 Re(A − B),
H_yz = 2 Im(B − A).

These follow by taking the real part of (1), with A Hermitian and B symmetric. In orbitals that diagonalise the occupied and virtual blocks of F, H = 2(ε_r − ε_i) on the diagonal plus a two-electron part W.

To bound W, define ξ_i = Σ_r κ_ri φ_r, n = Σ|φ_i|² and m = Σ|ξ_i|². Orthonormality gives ∫m = ‖κ‖² = ‖x‖². The first-order density is n₁ = 2 Re Σφ_i†ξ_i, and the first-order density matrix is

γ₁(1,2) = Σ [ξ_i(1)φ_i†(2) + φ_i(1)ξ_i†(2)].

Then

½xᵀWx = J₁ − X₁,
J₁ = ½∬ n₁(1)n₁(2)/r₁₂ ≥ 0,
X₁ = ½∬ |γ₁(1,2)|²/r₁₂ ≥ 0.

The Cauchy-Schwarz inequality gives |n₁| ≤ 2√(nm). Using 2√(αβ) ≤ α + β with α = n(1)m(2) and β = m(1)n(2),

J₁ ≤ ∬ [n(1)m(2) + m(1)n(2)]/r₁₂ ≤ 2v_max‖x‖².

Here v_max is the maximum of the Hartree potential ∫n(2)/r₁₂. For exchange, |γ₁|² ≤ 2m(1)n(2) + 2n(1)m(2), so X₁ has the same bound. The eigenvalues of W lie between −4v_max and 4v_max.

Let H_ee, H_pp and H_ep denote the electronic, positronic and mixed blocks of H, and let Δ = min ε_i − max ε_p. For positronic rotations the orbital part of E₂ is at most −Δ‖x‖², and dropping −X₁ can only raise the estimate. Hence

λ_max(H_pp) ≤ −2Δ + 4v_max. (3)

The positronic block H_pp is negative definite whenever Δ > 2v_max. If c grows while the electronic density stays finite, the ratio Δ/2c² approaches 1 and the condition is met. If an occupied level approaches the negative-energy levels, Δ shrinks and the guarantee is lost. The condition is sufficient, not necessary.

No such guarantee holds for H_ee: its orbital gap is a chemical energy, not 2c². Consider a nonrelativistic closed shell with real orbitals i and a, and take equal and opposite real rotations for the two spins. The direct terms cancel between the spins. With J = (ii|aa) and K = (ia|ia), A contributes ε_a − ε_i − J and B contributes −K, so the curvature is

λ = 2(ε_a − ε_i − J − K). (4)

It becomes negative when J + K exceeds the gap, as can happen when a bond is stretched. Positivity of H_ee must therefore be checked for each state; it does not follow from filling electronic levels. A broken continuous symmetry can also leave zero eigenvalues.

**Coupling between the two kinds of rotation**

Suppose H_pp is negative definite. Setting x_p = q − H_pp⁻¹H_pe x_e completes the square:

xᵀHx = x_eᵀH_eff x_e + qᵀH_pp q,
H_eff = H_ee − H_ep H_pp⁻¹H_pe.

Because −H_pp⁻¹ is positive, H_eff ≥ H_ee. An invertible change of variables preserves the numbers of positive and negative eigenvalues. If H_ee is also positive definite, the full Hessian therefore has one positive eigenvalue per electronic direction and one negative eigenvalue per positronic direction, whatever the coupling. Setting q = 0 maximises the quadratic form over x_p. Where the positronic gradient vanishes, H_eff is therefore the Hessian of the energy maximised over positronic rotations; elsewhere it describes only the local quadratic model.

**A second-order step for the saddle**

Let g be the gradient in x. The local model is E + gᵀx + ½xᵀHx. Its maximum over x_p satisfies

g_p + H_pe x_e + H_pp x_p = 0.

Substituting the solution leaves

M + g_effᵀx_e + ½x_eᵀH_eff x_e,
g_eff = g_e − H_ep H_pp⁻¹g_p,
M = E − ½g_pᵀH_pp⁻¹g_p.

This reduced model is to be minimised. The step is

x_e = −(H_eff + μ)⁻¹g_eff,
x_p = −H_pp⁻¹(g_p + H_pe x_e). (5)

The shift μ ≥ 0 is chosen so that H_eff + μ is positive and x_e stays within a trust radius. Near a solution where H_eff is positive definite, μ can be zero and (5) is the full Newton step; zero eigenvalues of H_eff call for a small positive μ. Far from a solution, the shift controls the electronic part without turning the positronic part into a descent.

The energy cannot judge the step, because a correct step may raise it. The quantity M is used instead: it estimates, to second order, the energy after positronic maximisation. A step that raises M beyond rounding error is rejected and the radius reduced. After each accepted step the virtual block of the new Fock matrix is diagonalised again. In a kinetically balanced basis half the levels are positronic, and they are the lowest virtual ones as long as the large gap persists.

**LiH near equilibrium**

LiH at 3.0 bohr is treated at the Dirac-Fock level in a small uncontracted basis, whose exponents are in the numerical output. Correlation is absent and the basis is not converged, so the energies serve to compare states within this model.

The basis has 13 spatial large-component functions, hence 26 electronic and 26 positronic levels. Four spinors are occupied, leaving 22 electronic virtuals. Each complex rotation has two real parameters:

2 × 22 × 4 = 176 electronic directions,
2 × 26 × 4 = 208 positronic directions.

The computed Hessian has 176 positive and 208 negative eigenvalues.

The optimisation starts from nonrelativistic orbitals with deliberate random rotations of norm 0.05 (electronic) and 0.01 (positronic). The start energy is −11.658 hartree and the solution is −7.958 hartree, so the optimiser must climb 3.700 hartree. With −4c² as the curvature, the positronic error contributes about

½ × (−75115) × 0.01² = −3.756 hartree.

The remaining +0.056 hartree was not divided further. It includes the electronic error and the deviation of the positronic curvature from −4c². Three steps reduce the gradient norm from 7.5 × 10² to 0.15, 9.2 × 10⁻⁵ and 7.1 × 10⁻⁹ hartree.

Repeated Fock diagonalisation from the same start gives the same energy, and independently computed integrals reproduce it for the optimised orbitals; both tests have a tolerance of 10⁻⁶ hartree. Finite differences of the energy test the gradient and curvature along sampled directions, and the largest electron-positron coupling.

The lowest eigenvalue of H_ee is 0.141 hartree, although twice the orbital gap is 0.657 hartree. In that direction the two-electron part must contribute at most 0.141 − 0.657 = −0.516 hartree. The orbital gap alone is therefore a poor measure of stability. The eigenvalues of H_pp run from −75729 to −75111 hartree, all within 1% of −4c² = −75115 hartree.

**The stretched molecule**

At 6.0 bohr, unshifted Newton steps from the nonrelativistic closed shell converge to a stationary state at −7.8791 hartree. It is not the desired saddle: H_ee has three eigenvalues of −0.1685 hartree and H_eff also has three negative eigenvalues, while the highest eigenvalue of H_pp is still −75111 hartree. The threefold value is what (4) suggests for the three triplet components when spin-orbit coupling is negligible, but the spin character was not tested.

A rotation of 0.3 along one unstable direction, followed by steps (5), leads in five steps to −7.9094 hartree, which is 30.2 millihartree lower. H_eff then has two eigenvalues below 10⁻⁴ hartree in magnitude, and the next is 0.0326 hartree. Two soft modes would be expected if the state had acquired a spin axis: without spin-orbit coupling, turning that axis in two directions costs nothing. This reading is also untested.

**A strong field and a small speed of light**

A model ion with nuclear charge 80 and two electrons tests bound (3). Here Δ = 36188 hartree and 2v_max = 388 hartree, so the condition holds by a factor of about 93. The bound is

−2 × 36188 + 2 × 388 = −71600 hartree,

and the highest eigenvalue of H_pp is −72412 hartree. The two-electron part W ranges from −208 to −15 hartree, well inside ±776 hartree. In this ion exchange outweighs the direct term in every direction.

The highest negative-energy level lies at −39652 hartree, about 2094 hartree below −2c². A likely reason is that this compact basis has no diffuse functions to represent a slow positronic state; this was not tested.

If the optimiser instead descends along every eigenvector of H, 30 steps from the orbitals of the bare nucleus take the energy to about −453000 hartree, whereas the saddle lies at −6985 hartree. Since electron repulsion is positive, the one-electron energy averages below −226000 hartree per electron, far beneath the highest negative-energy level. The last value marks where the descent was stopped, not a state of the ion. A finite basis does have a lowest determinant, but its energy falls without limit as ever tighter functions are added.

The coupling correction H_eff − H_ee is easier to resolve when c is small. For two electrons, nuclear charge 5 and c = 15, its largest eigenvalue is 1.416 × 10⁻³ hartree. Displacing the orbitals along that eigenvector and then maximising the energy over positronic rotations gives the same value to the digits shown. In this model, and along this direction, the coupling correction is therefore the curvature added by positronic maximisation.

Values computed for the example and the checks

```
speed of light c = 137.035999 a.u.;  -4c^2 = -75115.46 hartree
LiH basis, Li s exponents (bohr^-2): 0.04 0.2 1.0 5.0 25.0 125.0
LiH basis, Li p exponent (bohr^-2): 0.2
LiH basis, H s exponents (bohr^-2): 0.1 0.5 2.5 12.5
LiH distance R = 3.0 bohr
  start errors: electronic 0.05, positronic 0.01 (rotation norm)
  start energy          -11.658267 hartree
  minimax energy        -7.95803671 hartree
  50 damped Fock diagonalisations  -7.95803671 hartree
  same orbitals, independent integral code -7.95803671 hartree
  accepted steps        3
  last gradient norms   7.5e+02 1.5e-01 9.2e-05 7.1e-09 hartree
  highest occupied, lowest virtual  -0.30049, 0.02797 hartree
  2 x orbital gap       0.65692 hartree
  Hee eigenvalues       0.14101 to 460.58 hartree
  Hpp eigenvalues       -75728.56 to -75111.06 hartree
  full H: positive 176, negative 208
LiH distance R = 6.0 bohr
  closed-shell energy (plain Newton)  -7.87912864 hartree
  its lowest Hee eigenvalues  -0.16852 -0.16852 -0.16852 0.12568 hartree
  its negative Heff eigenvalues: 3
  its highest Hpp eigenvalue  -75110.79 hartree
  kick 0.3, then minimax energy    -7.90936235 hartree
  energy lowering             30.234 millihartree
  accepted steps 5; zero modes (below 1e-4 hartree) 2
  lowest nonzero Heff eigenvalue 0.03258 hartree
model ion: nuclear charge 80, 2 electrons; exponents 0.08 Z^2 3^k bohr^-2
  s: k = 0..6, p: k = 0..1
  minimax energy -6984.72886 hartree in 2 steps
  occupied orbital energy -3463.5966 hartree
  highest negative-energy level -39651.5831 hartree
  Delta = 36187.987 hartree;  2 vmax = 387.775 hartree
  two-electron part of H: -207.998 to -15.484 hartree
  its bound 4 vmax = 775.551 hartree
  highest Hpp eigenvalue -72412.462, bound -71600.422 hartree
  lowest Hee eigenvalue 5402.412 hartree
  energy after 30 all-descending steps -453411.6 hartree
model ion: nuclear charge 5, 2 electrons, c = 15.0 a.u.
  largest eigenvalue of Heff - Hee        1.4163e-03 hartree
  same from maximising the energy         1.4163e-03 hartree
```
